# Does a Zeeman Triplet Identify a Singlet Transition?: test program

```python
"""
Result under test: to first order in a weak field, and with all components
resolved, an electric-dipole line shows a Lorentz triplet (one
unshifted pi component, one sigma component on each side) if and only if
both levels have J > 0 and equal non-zero g, or one level has J = 0 and the
other has J = 1 with non-zero g. The spacing is |g| mu_B B. A triplet
therefore does not prove a singlet transition.

Symbols: L, S, J = orbital, spin and total angular momentum; M = projection
of J; q = M(upper) - M(lower); gs = electron spin g factor (positive).
In the matrix models the spin-orbit constant is 1, hbar is 1 and the field
energy mu_B B is FIELD. Shifts are given in units of mu_B B.
"""
from fractions import Fraction
from functools import lru_cache
import numpy as np
from scipy import constants as const
from sympy.physics.wigner import clebsch_gordan

FIELD = 1e-6
TOL = 1e-4   # covers quadratic shifts of order FIELD and rounding


def angular(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return np.diag(m), raising


@lru_cache(None)
def term_operators(L, S):
    lz, lp = angular(L)
    sz, sp = angular(S)
    spin_orbit = np.kron(lz, sz) + 0.5*(np.kron(lp, sp.T)
                                        + np.kron(lp.T, sp))
    return (spin_orbit, np.kron(lz, np.eye(len(sz))),
            np.kron(np.eye(len(lz)), sz))


@lru_cache(None)
def level(L, S, J, gs=2.0):
    """Diagonalize spin-orbit plus field; return {M: (shift, vector)}."""
    so, lz, sz = term_operators(L, S)
    ham = so + FIELD*(lz + gs*sz)
    m_total = np.diag(lz + sz)
    e_zero = 0.5*(J*(J + 1) - L*(L + 1) - S*(S + 1))
    states = {}
    for M in np.arange(-J, J + 1):
        idx = np.flatnonzero(abs(m_total - M) < 1e-9)
        energy, vectors = np.linalg.eigh(ham[np.ix_(idx, idx)])
        k = int(round(J - max(abs(M), abs(L - S))))
        vec = np.zeros(len(ham))
        vec[idx] = vectors[:, k]
        states[float(M)] = ((energy[k] - e_zero)/FIELD, vec)
    return states


@lru_cache(None)
def dipole(L_low, L_up, S, q):
    """Orbital vector operator; it leaves the spin unchanged."""
    orbital = np.array([[float(clebsch_gordan(L_low, 1, L_up, ml, q, mu))
                         for ml in range(L_low, -L_low - 1, -1)]
                        for mu in range(L_up, -L_up - 1, -1)])
    return np.kron(orbital, np.eye(int(round(2*S + 1))))


def distinct(values):
    groups = []
    for x in sorted(values):
        if not groups or x - groups[-1] > TOL:
            groups.append(x)
    return groups


def pattern(low, up):
    """Distinct shifts of the components with non-zero dipole strength."""
    found = {-1: [], 0: [], 1: []}
    for m_low, (e_low, v_low) in level(*low).items():
        for m_up, (e_up, v_up) in level(*up).items():
            q = int(round(m_up - m_low))
            if abs(q) > 1:
                continue
            amplitude = v_up @ dipole(low[0], up[0], low[1], q) @ v_low
            if amplitude**2 > 1e-9:
                found[q].append(e_up - e_low)
    return {q: distinct(v) for q, v in found.items()}


def is_triplet(p):
    return (all(len(p[q]) == 1 for p_q in [0] for q in (-1, 0, 1))
            and abs(p[0][0]) < TOL and abs(p[1][0]) > TOL
            and abs(p[1][0] + p[-1][0]) < TOL)


def lande(L, S, J, gs=2):
    L, S, J = Fraction(L), Fraction(S), Fraction(J)
    ratio = (J*(J + 1) + S*(S + 1) - L*(L + 1))/(2*J*(J + 1))
    return 1 + (gs - 1)*ratio


def name(lev):
    L, S, J = lev
    return f"{int(2*S + 1)}{'SPDF'[L]}{Fraction(J)}"


def show(values):
    return ", ".join(f"{round(x, 3) + 0.0:.3f}" for x in values)


# Compare the criterion with diagonalized patterns for many level pairs.
n_lines = n_triplets = n_nonsinglet = 0
normal_nonsinglet = []
for S in (0.0, 0.5, 1.0, 1.5, 2.0):
    for L_low in range(4):
        for L_up in range(4):
            if abs(L_low - L_up) > 1 or L_low + L_up == 0:
                continue
            for J_low in np.arange(abs(L_low - S), L_low + S + 1):
                for J_up in np.arange(abs(L_up - S), L_up + S + 1):
                    if abs(J_low - J_up) > 1 or J_low + J_up == 0:
                        continue
                    low = (L_low, S, float(J_low))
                    up = (L_up, S, float(J_up))
                    if J_low == 0:
                        g = lande(*up)
                        expected = g != 0
                    elif J_up == 0:
                        g = lande(*low)
                        expected = g != 0
                    else:
                        g = lande(*up)
                        expected = g == lande(*low) and g != 0
                    p = pattern(low, up)
                    assert is_triplet(p) == expected, (low, up, p)
                    n_lines += 1
                    if expected:
                        assert abs(p[1][0] - float(g)) < TOL
                        n_triplets += 1
                        if S > 0:
                            n_nonsinglet += 1
                            if g == 1:
                                normal_nonsinglet.append((low, up))
                    for lev in (low, up):
                        if lev[2] > 0:
                            for M, (shift, _) in level(*lev).items():
                                assert abs(shift - float(lande(*lev))*M) < TOL

assert n_nonsinglet > 0 and len(normal_nonsinglet) > 0
print("Level pairs tested (ordered lower, upper):", n_lines)
print("Pairs giving a Lorentz triplet:", n_triplets)
print("Triplets from non-singlet pairs:", n_nonsinglet)
print("Non-singlet triplets with normal spacing:",
      "; ".join(name(a) + "-" + name(b) for a, b in normal_nonsinglet))

examples = [((0, 0.0, 0.0), (1, 0.0, 1.0)),
            ((1, 1.0, 1.0), (1, 1.0, 2.0)),
            ((1, 1.0, 0.0), (0, 1.0, 1.0)),
            ((3, 2.0, 2.0), (3, 2.0, 2.0)),
            ((0, 1.0, 1.0), (1, 1.0, 1.0))]
print("Component shifts below are in units of mu_B B")
for low, up in examples:
    p = pattern(low, up)
    print(f"{name(low)}-{name(up)}: pi [{show(p[0])}]; "
          f"sigma q=-1 [{show(p[-1])}]; q=+1 [{show(p[1])}]")

# A case with three positions but the wrong polarizations.
low, up = (3, 2.0, 1.0), (2, 2.0, 1.0)
p = pattern(low, up)
positions = distinct(p[-1] + p[0] + p[1])
assert len(positions) == 3 and not is_triplet(p)
print(f"{name(low)}-{name(up)}, three positions but no Lorentz triplet: "
      f"pi [{show(p[0])}]; q=-1 [{show(p[-1])}]; q=+1 [{show(p[1])}]")

# The upper level of the iron line: septet D with J = 1.
shift_7d1, vec_7d1 = level(2, 3.0, 1.0)[1.0]
_, lz_7d, sz_7d = term_operators(2, 3.0)
mean_lz = vec_7d1 @ lz_7d @ vec_7d1
mean_sz = vec_7d1 @ sz_7d @ vec_7d1
assert abs(shift_7d1 - 3) < TOL
assert abs(mean_lz + 1) < TOL and abs(mean_sz - 2) < TOL
gs_true = abs(const.value("electron g factor"))
g_true_spin = level(2, 3.0, 1.0, gs_true)[1.0][0]
assert abs(g_true_spin - float(lande(2, 3, 1, gs_true))) < TOL
print(f"7D1 g factor, gs = 2: {shift_7d1:.4f}")
print(f"7D1, M = 1: mean Lz = {mean_lz:.3f} hbar, "
      f"mean Sz = {mean_sz:.3f} hbar")
print(f"Electron spin g factor: {gs_true:.5f}")
print(f"7D1 g factor with this gs: {g_true_spin:.4f}")


# Model of the spin-changing line: a quintet P1 state mixed into 7D1.
def coupled(L, S, J, M):
    return np.array([float(clebsch_gordan(L, S, J, ml, ms, M))
                     for ml in range(L, -L - 1, -1)
                     for ms in range(S, -S - 1, -1)])


so7, lz7, sz7 = term_operators(2, 3.0)
so5, lz5, sz5 = term_operators(1, 2.0)
n7, n5 = len(so7), len(so5)
offset, coupling = 5.0, 1.0
ham0 = np.zeros((n7 + n5, n7 + n5))
ham0[:n7, :n7] = so7
ham0[n7:, n7:] = so5 + offset*np.eye(n5)
for M in (-1, 0, 1):
    block = coupling*np.outer(coupled(2, 3, 1, M), coupled(1, 2, 1, M))
    ham0[:n7, n7:] += block
    ham0[n7:, :n7] += block.T
m_all = np.concatenate([np.diag(lz7 + sz7), np.diag(lz5 + sz5)])
zeeman = np.diag(np.concatenate([np.diag(lz7 + 2*sz7),
                                 np.diag(lz5 + 2*sz5)]))
separation = offset + 5.0   # zero-field 5P1 minus 7D1 energy
p_mix = 0.5*(1 - separation/np.hypot(separation, 2*coupling))
g_mix = (1 - p_mix)*float(lande(2, 3, 1)) + p_mix*float(lande(1, 2, 1))
e_5d0, v_5d0 = level(2, 2.0, 0.0)[0.0]
mixed_shifts, mixed_strengths = [], []
for M in (-1, 0, 1):
    idx = np.flatnonzero(abs(m_all - M) < 1e-9)
    sub = np.ix_(idx, idx)
    e_start = np.linalg.eigvalsh(ham0[sub])[0]
    energy, vectors = np.linalg.eigh((ham0 + FIELD*zeeman)[sub])
    vec = np.zeros(n7 + n5)
    vec[idx] = vectors[:, 0]
    operator = dipole(2, 1, 2.0, M)
    strength = (vec[n7:] @ operator @ v_5d0)**2
    pure = (level(1, 2.0, 1.0)[float(M)][1] @ operator @ v_5d0)**2
    assert pure > 1e-6
    assert abs(strength/pure - p_mix) < 1e-5
    shift = (energy[0] - e_start)/FIELD - e_5d0
    assert abs(shift - g_mix*M) < TOL
    mixed_shifts.append(shift)
    mixed_strengths.append(strength)
assert np.ptp(mixed_strengths) < 1e-5*max(mixed_strengths)
print(f"Mixing model: coupling / level separation = "
      f"{coupling/separation:.3f}")
print(f"Mixing model: 5P1 share of upper level = {100*p_mix:.3f} percent")
print(f"Mixing model: 5P1 g factor = {float(lande(1, 2, 1)):.3f}")
print(f"Mixing model: g of mixed level = {mixed_shifts[2]:.4f}")
print(f"Mixing model: three shifts = [{show(mixed_shifts)}] mu_B B")

# Numerical size of the splitting for the named iron line.
wavelength, B = 525.02e-9, 0.3
mu_B = const.value("Bohr magneton")
h, c = const.h, const.c
g_iron = float(lande(2, 3, 1))
lorentz_frequency = mu_B*B/h
iron_frequency = g_iron*lorentz_frequency
lorentz_wavelength = wavelength**2*mu_B*B/(h*c)
iron_wavelength = g_iron*lorentz_wavelength
photon = h*c/wavelength
for q in (-1, 1):
    direct = h*c/(photon + q*g_iron*mu_B*B) - wavelength
    assert abs(direct/(-q*iron_wavelength) - 1) < 1e-4
wrong_field = h*iron_frequency/mu_B
print(f"Iron line wavelength (input): {wavelength*1e9:.2f} nm")
print(f"Magnetic field (input): {B:.3f} T")
print(f"Bohr magneton: {mu_B:.5e} J/T")
print(f"Planck constant: {h:.5e} J s")
print(f"Speed of light: {c:.5e} m/s")
print(f"Lorentz shift mu_B B/h: {lorentz_frequency/1e9:.3f} GHz")
print(f"Iron sigma shift, g = 3: {iron_frequency/1e9:.2f} GHz")
print(f"Lorentz wavelength shift: {lorentz_wavelength*1e12:.2f} pm")
print(f"Iron sigma wavelength shift: {iron_wavelength*1e12:.1f} pm")
print(f"Distance between iron sigma lines: {2*iron_wavelength*1e12:.1f} pm")
print(f"Field inferred with the singlet value g = 1: {wrong_field:.3f} T")
print("all tests passed")
```

Printed output:

```
Level pairs tested (ordered lower, upper): 234
Pairs giving a Lorentz triplet: 62
Triplets from non-singlet pairs: 53
Non-singlet triplets with normal spacing: 5F2-5F2
Component shifts below are in units of mu_B B
1S0-1P1: pi [0.000]; sigma q=-1 [-1.000]; q=+1 [1.000]
3P1-3P2: pi [0.000]; sigma q=-1 [-1.500]; q=+1 [1.500]
3P0-3S1: pi [0.000]; sigma q=-1 [-2.000]; q=+1 [2.000]
5F2-5F2: pi [0.000]; sigma q=-1 [-1.000]; q=+1 [1.000]
3S1-3P1: pi [-0.500, 0.500]; sigma q=-1 [-2.000, -1.500]; q=+1 [1.500, 2.000]
5F1-5D1, three positions but no Lorentz triplet: pi [-1.500, 1.500]; q=-1 [-1.500, 0.000]; q=+1 [0.000, 1.500]
7D1 g factor, gs = 2: 3.0000
7D1, M = 1: mean Lz = -1.000 hbar, mean Sz = 2.000 hbar
Electron spin g factor: 2.00232
7D1 g factor with this gs: 3.0046
Mixing model: coupling / level separation = 0.100
Mixing model: 5P1 share of upper level = 0.971 percent
Mixing model: 5P1 g factor = 2.500
Mixing model: g of mixed level = 2.9951
Mixing model: three shifts = [-2.995, 0.000, 2.995] mu_B B
Iron line wavelength (input): 525.02 nm
Magnetic field (input): 0.300 T
Bohr magneton: 9.27401e-24 J/T
Planck constant: 6.62607e-34 J s
Speed of light: 2.99792e+08 m/s
Lorentz shift mu_B B/h: 4.199 GHz
Iron sigma shift, g = 3: 12.60 GHz
Lorentz wavelength shift: 3.86 pm
Iron sigma wavelength shift: 11.6 pm
Distance between iron sigma lines: 23.2 pm
Field inferred with the singlet value g = 1: 0.900 T
all tests passed
```
